# Symmetrizing a d-shell occupation matrix in rotated local frames: verification in Python

```python
"""Result under test: a d-shell occupation matrix n (one spin, no spin-orbit
coupling) transforms between equivalent atoms as nB = D(W) nA D(W)^+, with
W = LB^-1 R LA, and its average over site group O, Td or Oh is
nt*Pt + ne*Pe, with nt = Tr(Pt n)/3 and ne = Tr(Pe n)/2.
R: rotation carrying atom A to atom B; LA, LB: local axes as columns;
D: representation matrix of a rotation on the d orbitals;
Pt, Pe: projectors on (xy, yz, xz) and (z2, x2-y2) of the cube axes.
For groups T and Th an imaginary antisymmetric e term b may also survive."""
import itertools
import numpy as np
from scipy.linalg import expm

names = ["xy", "yz", "xz", "z2", "x2-y2"]
s2, s3, s6 = np.sqrt([2.0, 3.0, 6.0])

# Symmetric traceless tensors of the real d orbitals, Tr(Qi Qj) = delta_ij
Q = np.zeros((5, 3, 3))
for i, (a, b) in enumerate([(0, 1), (1, 2), (0, 2)]):
    Q[i, a, b] = Q[i, b, a] = 1 / s2
Q[3] = np.diag([-1, -1, 2]) / s6
Q[4] = np.diag([1, -1, 0]) / s2


def d_real(R):
    """Rotation matrix on real d orbitals, Tr(Qi R Qj R^T)."""
    return np.einsum("iab,bc,jcd,ad->ij", Q, R, Q, R)


def turn(n, D):
    return D @ n @ D.conj().T


# Columns: real orbitals in the complex basis m = 2, 1, 0, -1, -2
U = np.array([[-1j, 0, 0, 0, 1], [0, 1j, -1, 0, 0], [0, 0, 0, s2, 0],
              [0, 1j, 1, 0, 0], [1j, 0, 0, 0, 1]]) / s2
m = np.arange(2, -3, -1)
Lz = np.diag(m).astype(complex)
Lplus = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1).astype(complex)
Lx = (Lplus + Lplus.T) / 2
Ly = (Lplus - Lplus.T) / 2j


def wigner(al, be, ga):
    return expm(-1j * al * Lz) @ expm(-1j * be * Ly) @ expm(-1j * ga * Lz)


def rot_z(t):
    return np.array([[np.cos(t), -np.sin(t), 0],
                     [np.sin(t), np.cos(t), 0], [0, 0, 1]])


def rot_y(t):
    return np.array([[np.cos(t), 0, np.sin(t)], [0, 1, 0],
                     [-np.sin(t), 0, np.cos(t)]])


# Angular quadrature, exact for products of two d functions
ct, wt = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
C, P = np.meshgrid(ct, phi, indexing="ij")
S = np.sqrt(1 - C**2)
pts = np.stack([S * np.cos(P), S * np.sin(P), C], axis=-1).reshape(-1, 3)
wts = np.repeat(wt, 12) * 2 * np.pi / 12


def y_complex(r):
    """Explicit spherical harmonics with l = 2; one row per m."""
    x, y, z = r.T
    k = np.sqrt(15 / (2 * np.pi))
    return np.array([k / 4 * (x + 1j * y)**2, -k / 2 * (x + 1j * y) * z,
                     np.sqrt(5 / np.pi) / 4 * (3 * z**2 - 1) + 0j,
                     k / 2 * (x - 1j * y) * z, k / 4 * (x - 1j * y)**2])


def y_real(r):
    """Explicit real d orbitals on the unit sphere."""
    x, y, z = r.T
    k = np.sqrt(15 / (4 * np.pi))
    return k * np.array([x * y, y * z, x * z, (3 * z**2 - 1) / (2 * s3),
                         (x**2 - y**2) / 2])


def overlap(bra, ket):
    return (bra.conj() * wts) @ ket.T


# Tensor formula, exponentials and direct integration give the same matrix
assert np.allclose(overlap(y_complex(pts), y_real(pts)), U, atol=1e-12)
for angles in [(0.7, 1.1, -0.4), (2.5, 0.3, 1.9)]:
    R0 = rot_z(angles[0]) @ rot_y(angles[1]) @ rot_z(angles[2])
    direct = overlap(y_complex(pts), y_complex(pts @ R0))
    assert np.allclose(direct, wigner(*angles), atol=1e-12)
    assert np.allclose(direct, turn(d_real(R0), U), atol=1e-12)
    inverted = overlap(y_real(pts), y_real(-pts @ R0))
    assert np.allclose(inverted, d_real(R0), atol=1e-12)

# Model occupation matrix of atom A in the cube axes
nA = np.diag([0.9, 0.8, 0.7, 0.3, 0.2]).astype(complex)
for i, j, v in [(0, 1, 0.05), (1, 2, 0.04j), (2, 3, 0.06), (0, 4, 0.03),
                (3, 4, 0.05 + 0.08j)]:
    nA[i, j], nA[j, i] = v, np.conj(v)
occ, vec = np.linalg.eigh(nA)
assert occ.min() > 0 and occ.max() < 1

# Atom B: image under the twofold rotation about [110], local z along [111]
R = np.array([[0, 1, 0], [1, 0, 0], [0, 0, -1.0]])
LA = np.eye(3)
LB = np.array([[1, 1, -2] / s6, [-1, 1, 0] / s2, [1, 1, 1] / s3]).T
assert np.isclose(np.linalg.det(LB), 1)
W = LB.T @ R @ LA
euler = (np.arctan2(W[1, 2], W[0, 2]), np.arccos(W[2, 2]),
         np.arctan2(W[2, 1], -W[2, 0]))
nB = turn(nA, d_real(W))
# Definition: rotate the occupied functions, project on B's local orbitals
amp = overlap(y_real(pts @ LB), vec.T @ y_real(pts @ R))
assert np.allclose((amp * occ) @ amp.conj().T, nB, atol=1e-12)
assert np.allclose(turn(turn(nA, U), wigner(*euler)), turn(nB, U), atol=1e-12)
# With local axes carried along by R the two local matrices coincide
amp = overlap(y_real(pts @ (R @ LA)), vec.T @ y_real(pts @ R))
assert np.allclose((amp * occ) @ amp.conj().T, nA, atol=1e-12)

# Point groups as signed permutation matrices
groups = {g: [] for g in ["D2", "T", "Th", "O", "Td", "Oh"]}
for perm in itertools.permutations(range(3)):
    pm = np.eye(3)[list(perm)]
    parity = round(np.linalg.det(pm))
    for signs in itertools.product([1, -1], repeat=3):
        g, sp = np.diag(signs) @ pm, int(np.prod(signs))
        member = {"D2": perm == (0, 1, 2) and sp == 1,
                  "T": parity == 1 and sp == 1, "Th": parity == 1,
                  "O": parity * sp == 1, "Td": sp == 1, "Oh": True}
        for name, inside in member.items():
            if inside:
                groups[name].append(g)


def average(n, ops):
    return sum(turn(n, d_real(g)) for g in ops) / len(ops)


Pt, Pe = np.diag([1, 1, 1, 0, 0]), np.diag([0, 0, 0, 1, 1])
nt = np.trace(Pt @ nA).real / 3
ne = np.trace(Pe @ nA).real / 2
cubic = nt * Pt + ne * Pe
mean = {name: average(nA, ops) for name, ops in groups.items()}
for name in ["O", "Td", "Oh"]:
    assert np.allclose(mean[name], cubic, atol=1e-12)

# Twofold rotations leave the diagonal and one e element
kept = np.diag(np.diag(nA))
kept[3, 4], kept[4, 3] = nA[3, 4], nA[4, 3]
assert np.allclose(mean["D2"], kept, atol=1e-12)
# T and Th retain the imaginary antisymmetric e term, unless n is real
extra = np.zeros((5, 5), complex)
extra[3, 4], extra[4, 3] = 1j * nA[3, 4].imag, -1j * nA[3, 4].imag
for name in ["T", "Th"]:
    assert np.allclose(mean[name], cubic + extra, atol=1e-12)
    assert np.allclose(average(nA.real, groups[name]), cubic, atol=1e-12)

# Number of independent matrices surviving, from all 25 unit matrices
survivors = {}
for name, ops in groups.items():
    images = [average(e.reshape(5, 5), ops).ravel() for e in np.eye(25)]
    survivors[name] = np.linalg.matrix_rank(np.array(images), tol=1e-9)
assert all(survivors[k] == 2 for k in ["O", "Td", "Oh"])
assert all(survivors[k] == 3 for k in ["T", "Th"])

# Action of the threefold and fourfold rotations on the e pair
C3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0.0]])
e3 = d_real(C3)[3:, 3:]
e4 = d_real(rot_z(np.pi / 2))[3:, 3:]
assert np.allclose(e3, rot_z(2 * np.pi / 3)[:2, :2])
assert np.allclose(e4, np.diag([1, -1]))

# Orbital moments vanish after averaging, also for T
L_real = [U.conj().T @ L @ U for L in (Lx, Ly, Lz)]
moment = {k: np.array([np.trace(L @ n).real for L in L_real])
          for k, n in [("raw", nA), ("T", mean["T"]), ("Td", mean["Td"])]}
assert np.abs(moment["raw"]).max() > 0.01
assert np.allclose(moment["T"], 0) and np.allclose(moment["Td"], 0)

# Complex-harmonic form of the cubic matrix
nm = turn(mean["Td"], U)
expected = np.diag([(ne + nt) / 2, nt, ne, nt, (ne + nt) / 2]).astype(complex)
expected[0, 4] = expected[4, 0] = (ne - nt) / 2
assert np.allclose(nm, expected, atol=1e-12)

# Average B in its own local frame with its own site operations
opsB = [LB.T @ R @ g @ R.T @ LB for g in groups["Td"]]
meanB = average(nB, opsB)
assert np.allclose(meanB, turn(mean["Td"], d_real(W)), atol=1e-12)
eigB = np.linalg.eigvalsh(meanB)
assert np.allclose(eigB, [ne, ne, nt, nt, nt])
assert np.allclose(np.diag(meanB), [(2 * nt + ne) / 3, (nt + 2 * ne) / 3,
                                    (nt + 2 * ne) / 3, nt, (2 * nt + ne) / 3])


def row(values, digits=4):
    return " ".join(f"{v + 0.0:.{digits}f}" for v in np.round(values, digits))


def crow(values):
    return " ".join(f"{v.real + 0.0:.2f}{v.imag + 0.0:+.2f}i"
                    for v in np.round(values, 10))


print("Occupations: electrons per spin; order", ", ".join(names))
for name, line in zip(names, nA):
    print(f"A raw, row {name}: {crow(line)}")
print("A raw eigenvalues:", row(occ))
print("A raw trace:", row([np.trace(nA).real]))
for name, line in zip("xyz", W):
    print(f"W, row {name}: {row(line)}")
print("Euler angles of W (degrees):", row(np.degrees(euler), 2))
print("B raw diagonal, local frame:", row(np.diag(nB).real))
print("B raw eigenvalues:", row(np.linalg.eigvalsh(nB)))
print("Threefold rotation on e, row z2:", row(e3[0]))
print("Threefold rotation on e, row x2-y2:", row(e3[1]))
for name in ["D2", "T", "Td"]:
    print(f"A after {name}, diagonal:", row(np.diag(mean[name]).real))
    print(f"A after {name}, element z2/x2-y2:", crow([mean[name][3, 4]]))
print("e eigenvalues after T:", row(np.linalg.eigvalsh(mean["T"][3:, 3:])))
print("t2g occupation per orbital nt:", row([nt]))
print("eg occupation per orbital ne:", row([ne]))
print("Trace after Td:", row([np.trace(mean["Td"]).real]))
for name in groups:
    print(f"Group {name}: order {len(groups[name])},"
          f" surviving parameters {survivors[name]}")
for name in moment:
    print(f"Orbital moment {name} (hbar), x y z:", row(moment[name]))
print("m basis after Td, diagonal m=2..-2:", row(np.diag(nm).real))
print("m basis after Td, element (2,-2):", row([nm[0, 4].real]))
for name, line in zip(names, meanB):
    print(f"B after Td, local row {name}: {row(line.real)}")
print("B after Td, largest imaginary part below 1e-12:",
      bool(np.abs(meanB.imag).max() < 1e-12))
print("B after Td, eigenvalues:", row(eigB))
print("tests ok")
```

Running it gives:

```
Occupations: electrons per spin; order xy, yz, xz, z2, x2-y2
A raw, row xy: 0.90+0.00i 0.05+0.00i 0.00+0.00i 0.00+0.00i 0.03+0.00i
A raw, row yz: 0.05+0.00i 0.80+0.00i 0.00+0.04i 0.00+0.00i 0.00+0.00i
A raw, row xz: 0.00+0.00i 0.00-0.04i 0.70+0.00i 0.06+0.00i 0.00+0.00i
A raw, row z2: 0.00+0.00i 0.00+0.00i 0.06+0.00i 0.30+0.00i 0.05+0.08i
A raw, row x2-y2: 0.03+0.00i 0.00+0.00i 0.00+0.00i 0.05-0.08i 0.20+0.00i
A raw eigenvalues: 0.1406 0.3488 0.6927 0.7950 0.9229
A raw trace: 2.9000
W, row x: 0.4082 0.4082 0.8165
W, row y: 0.7071 -0.7071 0.0000
W, row z: 0.5774 0.5774 -0.5774
Euler angles of W (degrees): 0.00 125.26 135.00
B raw diagonal, local frame: 0.5667 0.3833 0.4714 0.7667 0.7120
B raw eigenvalues: 0.1406 0.3488 0.6927 0.7950 0.9229
Threefold rotation on e, row z2: -0.5000 -0.8660
Threefold rotation on e, row x2-y2: 0.8660 -0.5000
A after D2, diagonal: 0.9000 0.8000 0.7000 0.3000 0.2000
A after D2, element z2/x2-y2: 0.05+0.08i
A after T, diagonal: 0.8000 0.8000 0.8000 0.2500 0.2500
A after T, element z2/x2-y2: 0.00+0.08i
A after Td, diagonal: 0.8000 0.8000 0.8000 0.2500 0.2500
A after Td, element z2/x2-y2: 0.00+0.00i
e eigenvalues after T: 0.1700 0.3300
t2g occupation per orbital nt: 0.8000
eg occupation per orbital ne: 0.2500
Trace after Td: 2.9000
Group D2: order 4, surviving parameters 7
Group T: order 12, surviving parameters 3
Group Th: order 24, surviving parameters 3
Group O: order 24, surviving parameters 2
Group Td: order 24, surviving parameters 2
Group Oh: order 48, surviving parameters 2
Orbital moment raw (hbar), x y z: 0.0000 0.0000 0.0800
Orbital moment T (hbar), x y z: 0.0000 0.0000 0.0000
Orbital moment Td (hbar), x y z: 0.0000 0.0000 0.0000
m basis after Td, diagonal m=2..-2: 0.5250 0.8000 0.2500 0.8000 0.5250
m basis after Td, element (2,-2): -0.2750
B after Td, local row xy: 0.6167 -0.2593 0.0000 0.0000 0.0000
B after Td, local row yz: -0.2593 0.4333 0.0000 0.0000 0.0000
B after Td, local row xz: 0.0000 0.0000 0.4333 0.0000 0.2593
B after Td, local row z2: 0.0000 0.0000 0.0000 0.8000 0.0000
B after Td, local row x2-y2: 0.0000 0.0000 0.2593 0.0000 0.6167
B after Td, largest imaginary part below 1e-12: True
B after Td, eigenvalues: 0.2500 0.2500 0.8000 0.8000 0.8000
tests ok
```
